# Temperature Rise in a Chip Stack Cooled from One Face

## The problem

A stack of $N$ thinned chips, called tiers, is cooled through one face. Number the tiers $k=1,2,\dots,N$, starting beside the heat sink. Every tier releases the same power per unit footprint area, $p$. Heat passes between neighbouring tiers through a layer of bonding material and wiring, whose area-specific resistance is $r$: a heat flux $q$ through the layer needs a temperature difference $rq$. The resistance between tier 1 and the sink has the same value $r$.

Assume the following.

- The temperatures are steady.
- Heat flows only perpendicular to the tiers. The far face and the side walls are insulated.
- Each tier has a single temperature, that of the plane where its transistors release heat.
- The sink temperature is fixed, and $p$ and $r$ depend neither on temperature nor on $N$.

Let $T_k$ be the rise of tier $k$ above the sink temperature, so that $T_0=0$ denotes the sink itself.

**(a)** Find the heat flux through each resistance.

**(b)** Find $T_k$ for every tier, and show that the rise of the farthest tier is proportional to $N(N+1)/2$.

**(c)** Obtain the farthest rise again by adding the effects of the tiers one at a time. If the tiers had unequal powers, where should the one with the greatest power go?

**(d)** Four logic tiers with a footprint of 1 cm² each release 20 W/cm². The layer between tiers is 20 µm thick and has an effective conductivity of 1 W/(m K), any metal vias included. The cooling film at the sink has the same resistance as this layer. Find all the temperatures, and the largest number of tiers that keeps the rise within 65 K.

**(e)** Which neglected effects matter for these numbers?

## Hints

**Hint for (a).** Draw a closed surface around all the tiers beyond one chosen resistance. In steady state, whatever is released inside must leave. Ask where it can leave.

**Hint for (b).** Walk from the sink to tier $k$ and add up the temperature drops. The sum has equally spaced terms.

**Hint for (c).** The heat balances are linear in the powers. Switch on tier $j$ alone and ask which resistances then carry heat.

**Hint for (d).** Convert the layer's thickness and conductivity to a resistance in K cm²/W first. The limit on $N$ is a quadratic inequality.

**Hint for (e).** Go through the assumptions one by one. Ask which of them would change the power, which the resistance, and which the path of the heat.

## Solution

### (a) The flux through each resistance

Call link $k$ the resistance on the sink side of tier $k$; it joins tier $k-1$ to tier $k$. Enclose tiers $k,k+1,\dots,N$ in a surface. There are $N-k+1$ of them, and together they release $(N-k+1)p$ per unit area. The far face and the side walls pass no heat, and in steady state none is stored. All of it must therefore leave through link $k$:

$$q_k=(N-k+1)\,p .$$

Link 1 carries the heat of the whole stack, $Np$. Link $N$ carries that of the last tier alone, $p$. The resistances are equal, but their loads are not.

### (b) The temperatures

Heat flows towards the sink, so tier $k$ is warmer than tier $k-1$ by the drop across link $k$:

$$T_k-T_{k-1}=r\,q_k=p\,r\,(N-k+1).$$

Add these drops from link 1 to link $k$. On the left the intermediate temperatures cancel in pairs and leave $T_k-T_0=T_k$. On the right,

$$T_k=p\,r\sum_{m=1}^{k}(N+1-m)=p\,r\left[k(N+1)-\frac{k(k+1)}{2}\right],$$

because the constant $N+1$ occurs $k$ times and $1+2+\dots+k=k(k+1)/2$. That last sum follows from writing it once forwards and once backwards: each of the $k$ vertical pairs adds to $k+1$, and the two copies together give $k(k+1)$. Taking out the factor $k/2$,

$$T_k=\frac{p\,r\,k}{2}\left[2N+2-k-1\right]=\frac{p\,r\,k\,(2N+1-k)}{2}.$$

For the farthest tier, $k=N$ and the bracket $2N+1-k$ becomes $N+1$:

$$\boxed{T_N=p\,r\,\frac{N(N+1)}{2}}$$

Every drop $r q_k$ is positive, so the temperature rises from each tier to the next and the farthest tier is the hottest.

For one tier the formula gives $T_1=pr$, as it must for a single resistance carrying a single flux. For a large stack it approaches $prN^2/2$. One factor of $N$ comes from the number of links on the way to the sink, the other from the number of tiers whose heat they carry; the factor one half appears because the average link carries about half the total. The approximation is too low by the fraction $1/(N+1)$, which is still 20 % for four tiers.

Doubling the stack at fixed $p$ and $r$ multiplies the farthest rise by

$$\frac{2N(2N+1)/2}{N(N+1)/2}=\frac{2(2N+1)}{N+1}=4-\frac{2}{N+1}.$$

The factor is 3 when one tier becomes two, and it approaches 4 for tall stacks.

### (c) One tier at a time

Let tier $j$ alone release a flux $p_j$. This heat flows to the sink through links $1$ to $j$. The links beyond tier $j$ carry nothing, so all tiers beyond $j$ share its temperature. Tier $i$ is therefore warmed by the drops across the links that lie both between it and the sink and between tier $j$ and the sink. There are $\min(i,j)$ of these:

$$T_i=r\,\min(i,j)\,p_j .$$

The heat balances are linear, so the rises add when all the tiers are switched on. For the farthest tier $i=N$, and $\min(N,j)=j$:

$$T_N=r\sum_{j=1}^{N}j\,p_j .$$

With equal powers $p_j=p$ this is $pr(1+2+\dots+N)=prN(N+1)/2$, in agreement with (b).

The weight $j$ answers the question about placement. Take two tiers at positions $i<j$ and exchange them. Their contribution to $T_N/r$ changes from $ip_i+jp_j$ to $ip_j+jp_i$, a difference of

$$(ip_j+jp_i)-(ip_i+jp_j)=(j-i)(p_i-p_j).$$

This is negative when $p_j>p_i$: moving the stronger source towards the sink lowers the farthest temperature. The powers should therefore decrease away from the sink, and the tier with the greatest power belongs beside it. This holds when the exchange leaves the powers and resistances unchanged and the peak temperature is the quantity to be reduced.

### (d) Four tiers

The resistance of a layer of thickness $d$ and conductivity $\kappa$ is $d/\kappa$. Here

$$r=\frac{20\times10^{-6}\ \text{m}}{1\ \text{W/(m K)}}=2\times10^{-5}\ \text{m}^2\text{K/W}=0.2\ \text{K cm}^2/\text{W},$$

since 1 m² is $10^4$ cm². Hence $pr=20\times0.2=4$ K. The cooling film needs a heat-transfer coefficient of $1/r=5$ W/(cm² K) to match.

| Link or tier | Flux (W/cm²) | Drop (K) | Tier rise (K) |
|---|---|---|---|
| 1 | 80 | 16 | 16 |
| 2 | 60 | 12 | 28 |
| 3 | 40 | 8 | 36 |
| 4 | 20 | 4 | 40 |

The boxed formula gives the last entry directly: $4\times(4\times5)/2=40$ K. The sink link causes 16 K of this, four times as much as the last link, although their resistances are equal. Better vias between the tiers can reduce only the other 24 K; the 16 K remains unless the cooling film also improves.

For a permitted rise $B$, the condition $prN(N+1)/2\le B$ becomes, after multiplication by $2/(pr)$,

$$N^2+N-\frac{2B}{pr}\le0 .$$

The left side grows with $N$ for positive $N$, so the condition holds up to the positive root:

$$N\le\frac{-1+\sqrt{1+8B/(pr)}}{2}.$$

With $B=65$ K, $B/(pr)=16.25$ and the root is $(-1+\sqrt{131})/2=5.22$. Five tiers are allowed, with a rise of 60 K. A sixth would bring it to 84 K. Eight tiers would reach 144 K, which is 3.6 times the rise of four.

### (e) What the model leaves out

The parameters are rough values for stacked logic on a liquid cold plate. The cooling is strong: 5 W/(cm² K) calls for a good liquid-cooled plate, and no separate interface layer has been allowed for between plate and stack; each 0.1 K cm²/W of such a layer would add 8 K for four tiers (see Variation 1). A stack that contains memory may have much less power in some tiers, and then the weighted sum in (c) replaces the boxed formula. The estimates below change one assumption at a time for the four-tier stack, whose ideal rise is 40 K.

**Uneven power.** Real chips do not release heat evenly over their area. For the pattern assumed next, and with leakage doubling every 30 K as assumed below, this gives the largest of the corrections estimated in this list. Suppose that in every tier the power varies across the die, of width $L=1$ cm, as $p[1-0.5\cos(2\pi x/L)]$. It is then 50 % above average along the centre line and 50 % below average at two opposite edges. If no heat moved sideways, the centre would behave as a stack with power $1.5p$ and would be 20 K hotter. Silicon 50 µm thick with a conductivity of 120 W/(m K) spreads part of the excess. Solving the heat balances with this sideways conduction gives a peak of 54 K, so the correction is 14 K. Spreading inside the cold plate, which would reduce it, is not included. The size depends on the assumed pattern. It is proportional to the amplitude, so for variations under about 20 % it falls below the leakage correction estimated next. It also assumes that the hot zones of all tiers lie above one another; if the pattern changes sign from tier to tier, the peak is only 43 K.

**Leakage power.** Transistors draw a leakage current that grows with temperature, so $p$ is not constant. Take 10 % of the power at sink temperature to be leakage, doubling with every 30 K of rise. Tier $k$ then releases

$$p_k=p\left(0.9+0.1\times2^{T_k/30\ \text{K}}\right).$$

The temperatures must now be found together with the powers. The farthest rise becomes 46 K, and the total flux grows from 80 to 90 W/cm². The effect strengthens quickly with height. Five tiers reach 92 K instead of 60 K, so the stack allowed in (d) breaks its 65 K budget. For six tiers the equations have no steady solution with a rise below 1000 K: in this leakage model the stack runs away thermally. The triangular law fails here because its assumption of fixed power fails. These figures are sensitive to the leakage parameters. The 30 K doubling step is an assumed and rather mild value: a simple model of subthreshold current alone doubles every 10 to 25 K. With a step of 20 K four tiers reach about 62 K, and with 15 K even four tiers have no steady state. Five tiers lie close to runaway: a share of 9 % gives 83 K, and a share of 11 % gives no steady state. If the power $p$ and the 10 % share are instead quoted at a rise of 40 K, five tiers reach 62 K, within the budget, and six have a steady state near 101 K.

**Silicon resistance.** If each tier's silicon lies on the sink side of its transistors, every link gains $50\ \mu\text{m}/[120\ \text{W/(m K)}]=0.004$ K cm²/W. All links change equally, so the law keeps its form. The rise increases by 2 %, or 0.8 K.

**Coolant warming.** Water flowing at 0.5 L/min takes up 80 W by warming 2.3 K between inlet and outlet. A rise measured from the inlet temperature is larger by up to about this amount.

**Loss from the far face.** Still air at the sink temperature, with a coefficient of about 10 W/(m² K), lowers the farthest temperature by only 0.03 K. Treating that face as insulated is well justified when it is exposed to air. A face mounted on an interposer or board can pass much more heat: a path of 0.1 W/(cm² K) to the sink temperature would lower the farthest rise by 3 K.

These corrections should not simply be added. Any extra warming also raises the leakage, which warms the stack further. Uneven power and leakage acting together, with the leakage share applied to the local power, give a peak of about 69 K where the simple sum gives 60 K, so in this model even four tiers exceed the 65 K budget. The margin is small and depends on the assumptions. With the silicon resistance included and a copper base 1 mm thick spreading heat at unchanged sink resistance, the peak is about 64.5 K. An amplitude of 40 % gives 63 K, and power and leakage share quoted at a rise of 40 K give 55 K.

## Variation 1: a different resistance to the sink

*The link to the sink has resistance $r_s$, while the $N-1$ links between tiers keep the value $r$. What becomes of the law?*

The fluxes in (a) follow from conservation of energy alone and do not change. Link 1 still carries $Np$ and now contributes $Npr_s$. The other links carry $(N-1)p,\dots,2p,p$, whose sum is $pN(N-1)/2$. Therefore

$$T_N=p\left[N r_s+r\,\frac{N(N-1)}{2}\right].$$

Setting $r_s=r$ gives $N+N(N-1)/2=N(N+1)/2$ and recovers the earlier result. The factor $N(N+1)/2$ thus depends on the sink link being equal to the others.

The ratio of the second term to the first is $r(N-1)/(2r_s)$. When it is small, the sink dominates and the rise is nearly proportional to $N$. When it is large, the links between tiers dominate and the rise grows nearly as $N(N-1)$, which approaches $N^2$ for tall stacks.

For the four-tier stack with a weaker cold plate, $r_s=0.3$ K cm²/W,

$$T_4=20\times(4\times0.3+0.2\times6)=48\ \text{K}.$$

A sink resistance 50 % higher costs 8 K, or 20 % of the original rise.

## Variation 2: a fixed total power

*The stack as a whole releases a fixed flux $Q$, shared equally among $N$ tiers of unchanged footprint. How does the farthest rise depend on $N$?*

Each tier now releases $p=Q/N$. With the original equal resistances,

$$T_N=\frac{Q}{N}\,r\,\frac{N(N+1)}{2}=Q\,r\,\frac{N+1}{2}.$$

One factor of $N$ has cancelled, and the growth is linear. The sink link carries $Q$ whatever the number of tiers and contributes $Qr$. The remainder, $Qr(N-1)/2$, is the cost of releasing part of the heat farther from the sink.

With $Q=80$ W/cm² and $r=0.2$ K cm²/W, the rise is 16 K for one tier, 24 K for two, 40 K for four and 72 K for eight.

The unchanged footprint matters. Suppose instead that a flat chip of power $W$ and area $A$ is cut into $N$ equal pieces, which are then stacked. The footprint shrinks to $A/N$, and each piece still releases $p=W/A$ per unit area. If the area-specific resistances stay the same, the farthest rise is

$$T_N=\frac{W}{A}\,r\,\frac{N(N+1)}{2}.$$

The triangular law returns although the total power has not changed, because the same heat must now leave through a smaller face.

The main values used in this sheet are listed in the numerical output below.

## Calculated quantities

```
tiers N = 4, die edge = 1.0 cm
flux per tier p = 20.0 W/cm2, total = 80.0 W/cm2
bond layer = 20 um, conductivity = 1.0 W/(m K)
silicon = 50 um, conductivity = 120 W/(m K)
resistance r = 0.200 K cm2/W, product p r = 4.00 K
matching film coefficient 1/r = 5.00 W/(cm2 K)
link 1: flux 80.0 W/cm2, drop 16.00 K, tier 1 rise 16.00 K
link 2: flux 60.0 W/cm2, drop 12.00 K, tier 2 rise 28.00 K
link 3: flux 40.0 W/cm2, drop 8.00 K, tier 3 rise 36.00 K
link 4: flux 20.0 W/cm2, drop 4.00 K, tier 4 rise 40.00 K
N = 1: farthest rise = 4.00 K
N = 2: farthest rise = 12.00 K
N = 3: farthest rise = 24.00 K
N = 4: farthest rise = 40.00 K
N = 5: farthest rise = 60.00 K
N = 6: farthest rise = 84.00 K
N = 7: farthest rise = 112.00 K
N = 8: farthest rise = 144.00 K
growth factor from N = 4 to 8: 3.600
fixed total 80 W/cm2, N = 1: rise = 16.00 K
fixed total 80 W/cm2, N = 2: rise = 24.00 K
fixed total 80 W/cm2, N = 4: rise = 40.00 K
fixed total 80 W/cm2, N = 8: rise = 72.00 K
budget 65 K: real root 5.223, largest N = 5
Neglected effects on the farthest tier, one at a time:
silicon resistance = 0.00417 K cm2/W
with silicon: 40.83 K, change +0.83 K
sink resistance 0.30 K cm2/W: 48.00 K, change +8.00 K
power variation +-50 %: peak 54.23 K, change +14.23 K
same variation without lateral spreading: +20.00 K
leakage share at sink temperature = 10 %, doubling every 30 K
with leakage: 46.03 K, change +6.03 K
total flux with leakage = 90.19 W/cm2
largest N with a steady state = 5, rise 91.63 K
smallest N with none below 1000 K rise = 6
water flow = 0.5 L/min, warming = 2.30 K
air loss, h = 10 W/(m2 K): change -0.032 K
```
